# Kaplan-Meier survival curves and Greenwood errors for removed interconnect lines: verification in Python

```python
"""Kaplan-Meier survival estimate with Greenwood errors for interconnect lines.

Result under test: for lifetimes T and removal times C that are independent,
    S_hat(t) = product over failure times t_j <= t of (1 - d_j/n_j)
    Var(t)   = S_hat(t)^2 * sum of d_j / (n_j (n_j - d_j))
recover S(t) = P(T > t) and the sampling variance in large samples.
d_j: failures at t_j; n_j: lines on test just before t_j (a line removed
at t_j is still counted). G(t) = P(C > t). Times are in hours.
The ten-line example uses made-up times; all other lifetimes are simulated.
Material parameters are rough round values.
"""
import numpy as np
import sympy as sp
from scipy import constants
from scipy.integrate import quad
from scipy.special import ndtr, ndtri

MEDIAN, WIDTH = 120.0, 0.4
FIRST_REMOVAL, LAST_REMOVAL = 40.0, 240.0
LINES = 60
TRIALS = 10000
rng = np.random.default_rng(2718)
z95 = ndtri(0.975)


def true_survival(t):
    return ndtr(-np.log(t / MEDIAN) / WIDTH)


def density(t):
    z = np.log(t / MEDIAN) / WIDTH
    return np.exp(-0.5 * z * z) / (np.sqrt(2 * np.pi) * WIDTH * t)


def still_scheduled(t):
    return np.clip((LAST_REMOVAL - t) / (LAST_REMOVAL - FIRST_REMOVAL), 0, 1)


def integrate(function, lower, upper):
    # The lower limit 1 h stands for 0: the failure probability before it
    # is below 1e-30. The kink at the first removal is a break point.
    cuts = [lower] + [c for c in (FIRST_REMOVAL,) if lower < c < upper] + [upper]
    return sum(quad(function, a, b, epsabs=1e-11, limit=200)[0]
               for a, b in zip(cuts[:-1], cuts[1:]))


def kaplan_meier(time, failed):
    sorted_time = np.sort(time)
    sorted_failures = np.sort(time[failed])
    event = np.unique(sorted_failures)
    at_risk = time.size - np.searchsorted(sorted_time, event, "left")
    deaths = (np.searchsorted(sorted_failures, event, "right")
              - np.searchsorted(sorted_failures, event, "left"))
    survival = np.cumprod(1 - deaths / at_risk)
    # If everyone left fails, survival is zero and the variance limit is zero.
    remaining = np.maximum(at_risk - deaths, 1)
    error = survival * np.sqrt(np.cumsum(deaths / (at_risk * remaining)))
    return event, deaths, at_risk, survival, error


def read_curve(event, values, t, initial):
    padded = np.concatenate(([initial], values))
    return padded[np.searchsorted(event, t, "right")]


def simulate(number):
    life = MEDIAN * np.exp(WIDTH * rng.standard_normal(number))
    removal = rng.uniform(FIRST_REMOVAL, LAST_REMOVAL, number)
    return np.minimum(life, removal), life <= removal


def transformed_interval(survival, error):
    with np.errstate(all="ignore"):
        spread = z95 * error / (survival * np.abs(np.log(survival)))
        return survival ** np.exp(spread), survival ** np.exp(-spread)


# Ten lines with ties: compare with the likelihood in probability masses.
small_time = np.array([52, 61, 70, 70, 70, 83, 90, 104, 120, 120], float)
small_failed = np.array([1, 0, 1, 1, 0, 1, 0, 1, 0, 0], bool)
event, deaths, at_risk, survival, error = kaplan_meier(small_time, small_failed)
mass = sp.symbols("p0:%d" % event.size, positive=True)
log_likelihood = 0
for t, has_failed in zip(small_time, small_failed):
    if has_failed:
        log_likelihood += sp.log(mass[int(np.where(event == t)[0][0])])
    else:
        log_likelihood += sp.log(1 - sum(m for m, e in zip(mass, event) if e <= t))
estimated_mass = -np.diff(np.concatenate(([1.0], survival)))
values = dict(zip(mass, estimated_mass))
gradient = np.array([float(sp.diff(log_likelihood, m).subs(values)) for m in mass])
hessian = np.array(sp.hessian(log_likelihood, mass).subs(values).tolist(), float)
covariance = np.linalg.inv(-hessian)
information_error = np.array([np.sqrt(covariance[:j, :j].sum())
                              for j in range(1, event.size + 1)])
assert np.max(np.abs(gradient)) < 1e-9
assert np.all(np.linalg.eigvalsh(hessian) < 0)
assert np.allclose(information_error, error, rtol=1e-9)
print("Ten-line example: time h, failed, on test, S, error")
for row in zip(event, deaths, at_risk, survival, error):
    print("  %.0f h  %d  %d  %.4f  %.4f" % row)
print("largest likelihood gradient: %.1e" % np.max(np.abs(gradient)))

# Without removals the estimate must be the surviving fraction.
complete = MEDIAN * np.exp(WIDTH * rng.standard_normal(25))
e0, _, _, s0, err0 = kaplan_meier(complete, np.ones(25, bool))
fraction = np.array([np.mean(complete > t) for t in e0])
assert np.allclose(s0, fraction, atol=1e-12)
assert np.allclose(err0 ** 2, fraction * (1 - fraction) / 25, atol=1e-12)

# One 60-line trial, used as the worked example.
times = np.array([80.0, 120.0, 150.0])
x, failed = simulate(LINES)
e1, _, _, s1, err1 = kaplan_meier(x, failed)
print("Model: median %.0f h, log-width %.1f, removals %.0f-%.0f h"
      % (MEDIAN, WIDTH, FIRST_REMOVAL, LAST_REMOVAL))
print("One trial: %d lines, %d failed, %d removed"
      % (LINES, failed.sum(), (~failed).sum()))
print("t h, on test, S estimate, error, 95% interval, true S")
for t in times:
    s = read_curve(e1, s1, t, 1.0)
    err = read_curve(e1, err1, t, 0.0)
    low, high = transformed_interval(s, err)
    print("  %.0f h  %d  %.3f  %.3f  [%.3f, %.3f]  %.3f"
          % (t, np.sum(x >= t), s, err, low, high, true_survival(t)))
print("estimated median life: %.1f h" % e1[s1 <= 0.5][0])

# Large sample: curve and Greenwood variance against quadrature.
large = 100000
x, failed = simulate(large)
e2, _, _, s2, err2 = kaplan_meier(x, failed)
print("Large sample: %d lines; t h, S estimate, true S" % large)
for t in (80.0, 120.0, 150.0, 200.0):
    variance = true_survival(t) ** 2 * integrate(
        lambda u: density(u) / (true_survival(u) ** 2 * still_scheduled(u)), 1.0, t)
    s = read_curve(e2, s2, t, 1.0)
    greenwood = large * read_curve(e2, err2, t, 0.0) ** 2
    assert abs(s - true_survival(t)) < 4 * np.sqrt(variance / large)
    assert abs(greenwood / variance - 1) < 0.04
    print("  %.0f h  %.4f  %.4f" % (t, s, true_survival(t)))

# Simple but wrong treatments have other limits.
t = 120.0
failure_flow = lambda u: density(u) * still_scheduled(u)
early = integrate(failure_flow, 1.0, t)
total = integrate(failure_flow, 1.0, LAST_REMOVAL)
limits = np.array([1 - early / total, true_survival(t) * still_scheduled(t), 1 - early])
observed = np.array([np.mean(x[failed] > t), np.mean(x > t),
                     1 - np.mean(failed & (x <= t))])
assert np.all(np.abs(limits - observed) < 0.01)
assert np.all(np.abs(limits - true_survival(t)) > 0.05)
print("Wrong treatments at 120 h: limit, simulated")
for label, a, b in zip(("discard removed", "removed = failed", "removed = survive"),
                       limits, observed):
    print("  %s: %.3f, %.3f" % (label, a, b))

# Repeated trials: mean, scatter and coverage.
estimate = np.empty((TRIALS, times.size))
reported = np.empty_like(estimate)
for k in range(TRIALS):
    x, failed = simulate(LINES)
    e, _, _, s, err = kaplan_meier(x, failed)
    estimate[k] = read_curve(e, s, times, 1.0)
    reported[k] = read_curve(e, err, times, 0.0)
low, high = transformed_interval(estimate, reported)
truth = true_survival(times)
plain_cover = np.mean(np.abs(estimate - truth) <= z95 * reported, axis=0)
transformed_cover = np.mean((low <= truth) & (truth <= high), axis=0)
scatter = estimate.std(axis=0, ddof=1)
rms_reported = np.sqrt(np.mean(reported ** 2, axis=0))
bias_bound = (1 - truth) * (1 - truth * still_scheduled(times)) ** LINES
assert np.all(np.abs(estimate.mean(axis=0) - truth)
              < 4 * scatter / np.sqrt(TRIALS) + bias_bound)
# Greenwood's formula is a large-sample result; few lines remain at 150 h.
assert np.all(np.abs(rms_reported / scatter - 1) < 0.10)
assert np.all((transformed_cover > 0.92) & (transformed_cover < 0.98))
print("%d trials of %d lines: t h, mean S, scatter, Greenwood" % (TRIALS, LINES))
for row in zip(times, estimate.mean(axis=0), scatter, rms_reported):
    print("  %.0f h  %.4f  %.4f  %.4f" % row)
print("95% interval coverage: t h, plain, transformed")
for row in zip(times, plain_cover, transformed_cover):
    print("  %.0f h  %.3f  %.3f" % row)

# Small trials late in the test make the finite-sample bias visible.
few, late = 10, 180.0
late_estimate, last_time = np.empty(TRIALS), np.empty(TRIALS)
for k in range(TRIALS):
    x, failed = simulate(few)
    e, _, _, s, _ = kaplan_meier(x, failed)
    late_estimate[k] = read_curve(e, s, late, 1.0)
    last_time[k] = x.max()
ratio = late_estimate / true_survival(np.minimum(late, last_time))
bias = late_estimate.mean() - true_survival(late)
bound = (1 - true_survival(late)) * (
    1 - true_survival(late) * still_scheduled(late)) ** few
ratio_error = ratio.std(ddof=1) / np.sqrt(TRIALS)
assert abs(ratio.mean() - 1) < 4 * ratio_error
assert 0 < bias < bound
print("Bias, %d lines at %.0f h: %.4f; upper bound %.4f" % (few, late, bias, bound))
print("mean of S_hat/S(min(t,last)): %.3f +/- %.3f" % (ratio.mean(), ratio_error))

# Removal on a resistance warning depends on the coming failure.
warned_share, warning_point = 0.5, 0.9
life = MEDIAN * np.exp(WIDTH * rng.standard_normal(large))
warned = rng.random(large) < warned_share
x = np.where(warned, warning_point * life, life)
e, _, _, s, err = kaplan_meier(x, ~warned)
biased = read_curve(e, s, t, 1.0)
biased_limit = np.exp(-integrate(
    lambda u: (1 - warned_share) * density(u)
    / ((1 - warned_share) * true_survival(u)
       + warned_share * true_survival(u / warning_point)), 1.0, t))
assert abs(biased - biased_limit) < 0.01
assert biased_limit - true_survival(t) > 0.05
print("Warning removal: share %.1f, at %.1f of life" % (warned_share, warning_point))
print("  S at 120 h: simulated %.3f, limit %.3f, true %.3f"
      % (biased, biased_limit, true_survival(t)))
print("  Greenwood error of that sample: %.4f" % read_curve(e, err, t, 0.0))

# Sizes of neglected effects, from rough typical copper-line parameters.
k_ev = constants.value("Boltzmann constant in eV/K")
activation, test_temp, use_temp = 0.9, 573.0, 378.0


def life_ratio(new_temp, old_temp, energy):
    return np.exp(energy / k_ev * (1 / new_temp - 1 / old_temp))


offset = 2.0
shifted = true_survival(t / life_ratio(test_temp + offset, test_temp, activation))
current_density = 2.0                    # MA/cm2
resistivity = 5e-8                       # ohm m
height_nm, oxide_nm, conductivity = 200.0, 1000.0, 1.0  # last: W/(m K)
# Heat flowing only straight down gives an upper bound on the heating of an
# isolated line whose substrate stays at oven temperature. Dense powered
# lines can heat the substrate too and exceed this value.
heating = (resistivity * (current_density * 1e10) ** 2
           * height_nm * 1e-9 * oxide_nm * 1e-9 / conductivity)
readout = 1.0
readout_shift = true_survival(t - readout) - true_survival(t)
acceleration = life_ratio(use_temp, test_temp, activation)
energy_error = 0.05
energy_factor = life_ratio(use_temp, test_temp, energy_error)
tail = 0.001
tail_time = MEDIAN * np.exp(WIDTH * ndtri(tail))
assert tail_time < FIRST_REMOVAL  # no line has been removed by this time
print("Test %.0f K, %.0f MA/cm2; activation energy %.1f eV"
      % (test_temp, current_density, activation))
print("Shared +%.0f K offset: S at 120 h changes by %.3f"
      % (offset, shifted - true_survival(t)))
print("Line %.0f nm high, oxide %.0f nm, %.0f W/(m K), %.0e ohm m"
      % (height_nm, oxide_nm, conductivity, resistivity))
print("Joule heating of an isolated line below %.1f K; life factor above %.3f"
      % (heating, life_ratio(test_temp + heating, test_temp, activation)))
print("No removals, failures read %.0f h late: S at 120 h rises by %.4f" % (readout, readout_shift))
print("Life factor to %.0f K, same current: %.2e" % (use_temp, acceleration))
print("  factor from %.2f eV energy error: %.2f" % (energy_error, energy_factor))
print("0.1%% failure time %.1f h; no failure by then: P = %.3f"
      % (tail_time, (1 - tail) ** LINES))
print("all tests passed")
```

Printed output:

```
Ten-line example: time h, failed, on test, S, error
  52 h  1  10  0.9000  0.0949
  70 h  2  8  0.6750  0.1551
  83 h  1  5  0.5400  0.1731
  104 h  1  3  0.3600  0.1869
largest likelihood gradient: 4.4e-15
Model: median 120 h, log-width 0.4, removals 40-240 h
One trial: 60 lines, 34 failed, 26 removed
t h, on test, S estimate, error, 95% interval, true S
  80 h  38  0.838  0.053  [0.702, 0.916]  0.845
  120 h  10  0.346  0.078  [0.200, 0.497]  0.500
  150 h  3  0.121  0.062  [0.034, 0.269]  0.288
estimated median life: 109.0 h
Large sample: 100000 lines; t h, S estimate, true S
  80 h  0.8444  0.8446
  120 h  0.4998  0.5000
  150 h  0.2876  0.2885
  200 h  0.1003  0.1008
Wrong treatments at 120 h: limit, simulated
  discard removed: 0.328, 0.328
  removed = failed: 0.300, 0.300
  removed = survive: 0.624, 0.624
10000 trials of 60 lines: t h, mean S, scatter, Greenwood
  80 h  0.8453  0.0503  0.0499
  120 h  0.5008  0.0774  0.0762
  150 h  0.2888  0.0781  0.0764
95% interval coverage: t h, plain, transformed
  80 h  0.924  0.959
  120 h  0.938  0.950
  150 h  0.928  0.948
Bias, 10 lines at 180 h: 0.0251; upper bound 0.5240
mean of S_hat/S(min(t,last)): 1.004 +/- 0.011
Warning removal: share 0.5, at 0.9 of life
  S at 120 h: simulated 0.691, limit 0.690, true 0.500
  Greenwood error of that sample: 0.0017
Test 573 K, 2 MA/cm2; activation energy 0.9 eV
Shared +2 K offset: S at 120 h changes by -0.063
Line 200 nm high, oxide 1000 nm, 1 W/(m K), 5e-08 ohm m
Joule heating of an isolated line below 4.0 K; life factor above 0.881
No removals, failures read 1 h late: S at 120 h rises by 0.0083
Life factor to 378 K, same current: 1.21e+04
  factor from 0.05 eV energy error: 1.69
0.1% failure time 34.9 h; no failure by then: P = 0.942
all tests passed
```
